# Lyapunov exponent of a chain with Cauchy site disorder: verification in Python

```python
# Result under test: on a chain with hopping t = 1 and independent Cauchy site
# energies of half-width G, solutions at energy E grow as exp(g n), where
#   4 cosh g = sqrt((2+E)^2 + G^2) + sqrt((2-E)^2 + G^2).
# A Cauchy law with centre x and half-width y is labelled w = x + i y.
# R is the ratio of neighbouring amplitudes; z labels its stationary law.
# Energies inside the functions are in units of t, lengths in lattice sites.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20240611)


def formula_exponent(E, G):
    focal_sum = np.hypot(2 + E, G) + np.hypot(2 - E, G)
    return np.arccosh(focal_sum / 4)


def stationary_label(E, G):
    roots = np.roots([1, -(E + 1j * G), 1])
    return roots[np.argmax(roots.imag)]


def cauchy_density(x, w):
    return w.imag / np.pi / ((x - w.real) ** 2 + w.imag ** 2)


def sampled_exponent(E, site_law, chains, steps, burn, hop_spread=0.0):
    """Growth rate from random chains: mean and its standard error."""
    ratio = np.ones(chains)
    hop = np.ones(chains)
    total = np.zeros(chains)
    for n in range(burn + steps):
        ratio = E - site_law(chains) - hop ** 2 / ratio
        if hop_spread > 0:
            hop = 1 + hop_spread * rng.standard_normal(chains)
        if n >= burn:
            total += np.log(np.abs(ratio / hop))
    rates = total / steps
    return rates.mean(), rates.std(ddof=1) / np.sqrt(chains)


def bar_exponent(side, E, G, steps):
    """Smallest positive growth rate of a bar with side*side sites per layer."""
    line = np.eye(side, k=1) + np.eye(side, k=-1)
    one = np.eye(side)
    layer = np.kron(line, one) + np.kron(one, line)
    size = side * side
    energies = G * rng.standard_cauchy((steps, size))
    now, before = np.eye(size), np.zeros((size, size))
    logs = np.zeros(size)
    for n in range(steps):
        new = (E - energies[n])[:, None] * now - layer @ now - before
        now, before = new, now
        if n % 4 == 3:
            q, r = np.linalg.qr(np.vstack([now, before]))
            logs += np.log(np.abs(np.diag(r)))
            now, before = q[:size], q[size:]
    return logs.min() / steps


# --- law of E - eps - 1/R when R is Cauchy: integrate over R directly
theta = (np.arange(20000) + 0.5) * np.pi / 20000 - np.pi / 2
density_error = 0.0
for E, G, w in [(0.4, 0.7, 0.8 + 0.9j), (-1.5, 0.3, -0.6 + 1.4j),
                (1.1, 0.5, stationary_label(1.1, 0.5))]:
    R = w.real + w.imag * np.tan(theta)
    image = E + 1j * G - 1 / w
    for x in (-2.0, 0.1, 1.7):
        direct = np.mean(G / np.pi / ((x - E + 1 / R) ** 2 + G ** 2))
        density_error = max(density_error,
                            abs(direct - cauchy_density(x, image)))
assert density_error < 1e-8

# --- mean of ln|R| over a Cauchy law by quadrature, against ln|w|
log_error = 0.0
for w in (0.8 + 0.9j, -1.7 + 0.4j, 0.2 + 2.5j):
    zero = -np.arctan(w.real / w.imag)

    def log_ratio(angle):
        return np.log(abs(w.real + w.imag * np.tan(angle))) / np.pi

    mean_log = (quad(log_ratio, -np.pi / 2, zero, limit=200)[0]
                + quad(log_ratio, zero, np.pi / 2, limit=200)[0])
    log_error = max(log_error, abs(mean_log - np.log(abs(w))))
assert log_error < 1e-6

# --- iterated labels: convergence factor and limiting growth rate
for E, G in [(0.0, 1.0), (1.3, 0.4), (2.0, 0.5), (-3.0, 0.8)]:
    z = stationary_label(E, G)
    w = 0.3 + 0.2j
    start_gap = (w - z) / (w - 1 / z)
    for n in range(3):
        w = E + 1j * G - 1 / w
    gap = (w - z) / (w - 1 / z)
    assert abs(gap - start_gap * z ** (-6)) < 1e-11
    for n in range(400):
        w = E + 1j * G - 1 / w
    assert abs(np.log(abs(w)) - formula_exponent(E, G)) < 1e-10

# --- random chains against the closed formula, inside and outside the band
chain_rows = []
for E, G in [(0.0, 1.0), (1.0, 0.3), (2.0, 0.5), (3.0, 1.0)]:
    mean, error = sampled_exponent(
        E, lambda m: G * rng.standard_cauchy(m), 2000, 1500, 200)
    exact = formula_exponent(E, G)
    assert error < 0.003
    assert abs(mean - exact) < 5 * error
    chain_rows.append((E, G, exact, mean, error))

# --- decay of true eigenvectors near the band centre, G = 1
slopes = []
sites, near, far = 300, 8, 24
for sample in range(60):
    H = np.diag(rng.standard_cauchy(sites))
    H += np.eye(sites, k=1) + np.eye(sites, k=-1)
    levels, states = np.linalg.eigh(H)
    for j in np.flatnonzero(np.abs(levels) < 0.3):
        log_amp = np.log(np.abs(states[:, j]) + 1e-300)
        peak = int(np.argmax(log_amp))
        if far <= peak < sites - far:
            for side in (-1, 1):
                drop = log_amp[peak + side * near] - log_amp[peak + side * far]
                slopes.append(drop / (far - near))
eigen_rate = np.mean(slopes)
# One far amplitude comes back from eigh as zero. Padded with 1e-300, it gives
# a slope of about 43 per site and lifts the mean from 0.490 to 0.506, against
# 0.481 from the formula at E = 0. The tolerance below is wide enough for this.
assert abs(eigen_rate - formula_exponent(0.0, 1.0)) < 0.05

# --- minimum over energy, and the three limits
grid = np.linspace(-4, 4, 801)
rates = np.array([np.log(abs(stationary_label(E, 0.6))) for E in grid])
assert abs(grid[np.argmin(rates)]) < 1e-9
assert abs(rates.min() - np.arcsinh(0.3)) < 1e-10
assert abs(formula_exponent(1.0, 1e-3) * np.sqrt(3) / 1e-3 - 1) < 1e-4
assert abs(formula_exponent(2.0, 1e-4) / np.sqrt(5e-5) - 1) < 1e-3
assert abs(formula_exponent(1.0, 1e3) / np.log(1e3) - 1) < 1e-4

# --- worked example: rough values for an indium-based amorphous oxide
spacing = 3.3        # angstrom
hopping = 1.0        # eV
half_width = 0.05    # eV
above_bottom = 0.10  # eV
temperature = 300.0  # K
hop_spread = 0.10    # relative rms spread
E_ex = (-2 * hopping + above_bottom) / hopping
G_ex = half_width / hopping
g_ex = formula_exponent(E_ex, G_ex)
z_ex = stationary_label(E_ex, G_ex)
length = spacing / g_ex
length_bottom = spacing / formula_exponent(-2.0, G_ex)
length_centre = spacing / formula_exponent(0.0, G_ex)
mass = const.hbar ** 2 / (2 * hopping * const.e * (spacing * 1e-10) ** 2)
mass /= const.m_e

g_mc, g_mc_err = sampled_exponent(
    E_ex, lambda m: G_ex * rng.standard_cauchy(m), 4000, 3000, 500)
assert abs(g_mc - g_ex) < 5 * g_mc_err and g_mc_err < 0.01 * g_ex

# Gaussian site energies with the same half-width at half-maximum
sigma = G_ex / np.sqrt(2 * np.log(2))
g_gauss, g_gauss_err = sampled_exponent(
    E_ex, lambda m: sigma * rng.standard_normal(m), 4000, 3000, 1500)
g_gauss2, g_gauss2_err = sampled_exponent(
    E_ex, lambda m: 2 * sigma * rng.standard_normal(m), 4000, 3000, 1500)
cauchy_doubling = formula_exponent(E_ex, 2 * G_ex) / g_ex
gauss_doubling = g_gauss2 / g_gauss
assert g_gauss < 0.2 * g_ex
assert 3 < gauss_doubling < 5 and 1.5 < cauchy_doubling < 2.5

g_hop, g_hop_err = sampled_exponent(
    E_ex, lambda m: G_ex * rng.standard_cauchy(m), 4000, 2000, 500, hop_spread)
outlier_share = 2 / np.pi * np.arctan(half_width / (2 * hopping))
kT = const.k * temperature / const.e
length_low = spacing / formula_exponent(E_ex - kT / hopping, G_ex)
length_high = spacing / formula_exponent(E_ex + kT / hopping, G_ex)
thermal_length = spacing * hopping * np.sqrt(4 - E_ex ** 2) / kT

# extra transverse paths, at the band centre
g_single = bar_exponent(1, 0.0, G_ex, 60000)
g_bar = bar_exponent(3, 0.0, G_ex, 60000)
assert abs(g_single / formula_exponent(0.0, G_ex) - 1) < 0.15
assert g_bar < g_single / 1.5

print("TESTS (energies in units of t, rates per site)")
print(f"largest error of Cauchy image density: {density_error:.1e}")
print(f"largest error of mean ln|R|: {log_error:.1e}")
for E, G, exact, mean, error in chain_rows:
    print(f"E={E:.1f} G={G:.1f}: formula g={exact:.4f}, "
          f"chains {mean:.4f} +- {error:.4f}")
print(f"eigenvector decay rate, E near 0, G=1: {eigen_rate:.3f}")
print("EXAMPLE INPUTS (rough)")
print(f"site spacing: {spacing:.1f} angstrom")
print(f"hopping t: {hopping:.2f} eV")
print(f"band-bottom mass: {mass:.2f} electron masses")
print(f"Cauchy half-width: {half_width:.3f} eV")
print(f"energy above clean band bottom: {above_bottom:.2f} eV")
print(f"temperature: {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"E/t: {E_ex:.3f}, G/t: {G_ex:.3f}")
print(f"focal distance to -2: {np.hypot(2 + E_ex, G_ex):.6f}")
print(f"focal distance to +2: {np.hypot(2 - E_ex, G_ex):.6f}")
print(f"cosh g: {np.cosh(g_ex):.6f}")
print(f"g: {g_ex:.5f} per site")
print(f"stationary label z: {z_ex.real:.5f} + {z_ex.imag:.5f} i")
print(f"g from random chains: {g_mc:.5f} +- {g_mc_err:.5f} per site")
print(f"weak-disorder estimate of g: {G_ex/np.sqrt(4-E_ex**2):.5f} per site")
print(f"decay length: {length:.1f} angstrom = {length/10:.2f} nm")
print(f"decay length at clean band bottom: {length_bottom:.1f} angstrom")
print(f"decay length at band centre: {length_centre:.1f} angstrom")
print("NEGLECTED EFFECTS")
print(f"Gaussian standard deviation, same half-width: {sigma*hopping:.4f} eV")
print(f"Gaussian g: {g_gauss:.5f} +- {g_gauss_err:.5f} per site")
print(f"Gaussian decay length: {spacing/g_gauss:.0f} angstrom")
print(f"Gaussian length / Cauchy length: {g_ex/g_gauss:.1f}")
print(f"g ratio on doubling width, Cauchy: {cauchy_doubling:.2f}")
print(f"g ratio on doubling width, Gaussian: {gauss_doubling:.2f}")
print(f"share of sites with |eps| > 2t: {100*outlier_share:.2f} %")
print(f"relative hopping spread (rough): {100*hop_spread:.0f} %")
print(f"g with hopping spread: {g_hop:.4f} +- {g_hop_err:.4f} per site")
print(f"decay length with hopping spread: {spacing/g_hop:.1f} angstrom")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"decay length at energy minus kT: {length_low:.1f} angstrom")
print(f"decay length at energy plus kT: {length_high:.1f} angstrom")
print(f"thermal length hbar v/(kT): {thermal_length:.0f} angstrom")
print(f"band centre, single chain run: {spacing/g_single:.0f} angstrom")
print(f"band centre, 3 by 3 bar run: {spacing/g_bar:.0f} angstrom")
print(f"bar length / chain length: {g_single/g_bar:.1f}")
print("done: every assertion held")
```

It prints:

```
TESTS (energies in units of t, rates per site)
largest error of Cauchy image density: 2.8e-17
largest error of mean ln|R|: 6.1e-16
E=0.0 G=1.0: formula g=0.4812, chains 0.4818 +- 0.0005
E=1.0 G=0.3: formula g=0.1715, chains 0.1716 +- 0.0003
E=2.0 G=0.5: formula g=0.5098, chains 0.5101 +- 0.0005
E=3.0 G=1.0: formula g=1.0693, chains 1.0688 +- 0.0006
eigenvector decay rate, E near 0, G=1: 0.506
EXAMPLE INPUTS (rough)
site spacing: 3.3 angstrom
hopping t: 1.00 eV
band-bottom mass: 0.35 electron masses
Cauchy half-width: 0.050 eV
energy above clean band bottom: 0.10 eV
temperature: 300 K
EXAMPLE RESULTS
E/t: -1.900, G/t: 0.050
focal distance to -2: 0.111803
focal distance to +2: 3.900320
cosh g: 1.003031
g: 0.07784 per site
stationary label z: -1.02380 + 0.34682 i
g from random chains: 0.07780 +- 0.00011 per site
weak-disorder estimate of g: 0.08006 per site
decay length: 42.4 angstrom = 4.24 nm
decay length at clean band bottom: 20.8 angstrom
decay length at band centre: 132.0 angstrom
NEGLECTED EFFECTS
Gaussian standard deviation, same half-width: 0.0425 eV
Gaussian g: 0.00229 +- 0.00002 per site
Gaussian decay length: 1440 angstrom
Gaussian length / Cauchy length: 34.0
g ratio on doubling width, Cauchy: 1.88
g ratio on doubling width, Gaussian: 4.00
share of sites with |eps| > 2t: 1.59 %
relative hopping spread (rough): 10 %
g with hopping spread: 0.1141 +- 0.0002 per site
decay length with hopping spread: 28.9 angstrom
thermal energy kT: 0.0259 eV
decay length at energy minus kT: 37.4 angstrom
decay length at energy plus kT: 46.9 angstrom
thermal length hbar v/(kT): 80 angstrom
band centre, single chain run: 127 angstrom
band centre, 3 by 3 bar run: 637 angstrom
bar length / chain length: 5.0
done: every assertion held
```
